# Frequency Dependence of Two-Step Hole Capture in Bias-Temperature Instability, part 2

An oxide trap captures a hole in two steps, $1\to2'\to2$. State 1 is the neutral trap, state $2'$ a charged intermediate, and state 2 the charged trap after its atomic surroundings have relaxed. The question is how the capture rate $k$ depends on the frequency $f=1/\tau$ of a square-wave gate voltage, on for a time $\alpha\tau$ and off for $(1-\alpha)\tau$. "Weakening" means that $k$ falls as $f$ rises.

The index $j$ is H in the on phase and L in the off phase. The steps $1\to2'$ and $2'\to1$ have rates $a_j$ and $b_j$; the structural step $2'\to2$ has rate $c$ in both phases. All rates are inverse times. State 2 is treated as final, so emission is left out. With $\lambda_j=a_j+b_j$, $p_j=a_j/\lambda_j$ and $\Delta=p_H-p_L>0$, the closed formula for $c\ll\lambda_j$ is

$$k(f)=c\left[\alpha p_H+(1-\alpha)p_L-f\Delta G\left(\frac1{\lambda_H}-\frac1{\lambda_L}\right)\right],$$

$$\frac1{fG}=\frac{\tau}{2}\left[\coth\frac u2+\coth\frac v2\right],$$

with $u=\lambda_H\alpha\tau$ and $v=\lambda_L(1-\alpha)\tau$. It exceeds the exact rate, found from the decay of the uncaptured population per cycle, by at most the relative amount $c/\lambda_{\min}$, where $\lambda_{\min}$ is the smaller of $\lambda_H$ and $\lambda_L$.

Capture weakens if and only if $\lambda_L>\lambda_H$. The limits are $k(0)=c[\alpha p_H+(1-\alpha)p_L]$ and

$$k(\infty)=c\,\frac{\alpha a_H+(1-\alpha)a_L}{\alpha\lambda_H+(1-\alpha)\lambda_L}.$$

Their ratio $k(0)/k(\infty)$ is called $R$; for $a_L=0$ it is $R=\alpha+(1-\alpha)\lambda_L/\lambda_H$.

If the structural step has different rates $c_H$ and $c_L$ in the two phases, both small compared with $\lambda_j$, then

$$k=c_H\alpha p_H+c_L(1-\alpha)p_L-f\Delta G\left(\frac{c_H}{\lambda_H}-\frac{c_L}{\lambda_L}\right),$$

and the condition for weakening becomes $c_H/\lambda_H>c_L/\lambda_L$. If instead $c$ is much larger than all other rates and than $f$, then $k=\alpha a_H+(1-\alpha)a_L$, which contains no frequency.

To estimate the effect in a transistor, the rates must be tied to the gate field. In a simple model of charge transfer coupled to atomic motion, the energies of the two charge states are equal parabolas in a dimensionless coordinate $Q$:

$$U_1=E_RQ^2,\qquad U_{2'}=E_R(Q-1)^2+\varepsilon .$$

Here $U_1$ belongs to the neutral trap with a hole at the valence-band edge and $U_{2'}$ to the charged trap. The energy $E_R$ is released when the atoms relax after a sudden change of charge, and $\varepsilon$ is the energy difference of the two minima. Setting $U_1=U_{2'}$ cancels $Q^2$ and gives $2E_RQ=E_R+\varepsilon$. The crossing lies at the height $E_RQ^2=(E_R+\varepsilon)^2/4E_R$ above the first minimum. Subtracting $\varepsilon$ gives its height above the second, $(E_R-\varepsilon)^2/4E_R$. With a common prefactor $k_0$ and the surface hole density $h$ in units of the effective density of states $N_v$,

$$a=k_0h\,e^{-(E_R+\varepsilon)^2/4E_Rk_BT},\qquad b=k_0\,e^{-(E_R-\varepsilon)^2/4E_Rk_BT}.$$

The squares differ by $4E_R\varepsilon$, so $a/b=h\,e^{-\varepsilon/k_BT}$, which is the ratio that thermal equilibrium requires for non-degenerate holes.

Under negative gate bias a hole at depth $x$ in the oxide has its energy lowered by the field. With $F$ the magnitude of the field and $e$ the elementary charge, $\varepsilon=\varepsilon_0-exF$. Turning the gate off raises $\varepsilon$. For $|\varepsilon|<E_R$ this lowers the barrier for return, and at the same time the channel loses its holes, so that $a_L$ becomes negligible. Whether the return is fast enough can be read from

$$\ln\frac{b_L}{a_H}=\frac{(\varepsilon_H+\varepsilon_L)(2E_R+\varepsilon_H-\varepsilon_L)}{4E_Rk_BT}-\ln h_H ,$$

which follows from factoring the difference of squares $(E_R+\varepsilon_H)^2-(E_R-\varepsilon_L)^2$. For $h_H\ge1$ and $|\varepsilon_j|<E_R$, a trap with $\varepsilon_H+\varepsilon_L\le0$ has $b_L\le a_H<\lambda_H$. As long as $a_L$ stays negligible and the structural step is slow ($c\ll\lambda_j$) and equally fast in both phases, such a trap captures faster at high frequency, not more slowly. Under these conditions the weakening requires $\varepsilon_L>0$, a charged intermediate that is unfavourable when the gate is off.

Take a p-channel silicon transistor with a thin SiO2 gate oxide at 398 K, where $k_BT=0.0343$ eV. The fields are 8 MV/cm on and 0.5 MV/cm off, the trap lies 0.6 nm deep, and $\alpha=0.5$. The hole is taken at the valence-band edge of the silicon surface, without the energy of its confinement there. The trap parameters are round model values: $E_R=1.2$ eV, $\varepsilon_0=0.45$ eV, $k_0=10^8$ s$^{-1}$, and hole densities $h_H=4$ and $h_L=10^{-8}$. The structural step has an attempt rate of $10^{13}$ s$^{-1}$ and a barrier of 0.90 eV. Since 8 MV/cm is 0.8 V/nm,

$$\varepsilon_H=0.45-0.6\times0.8=-0.03\ {\rm eV},\qquad \varepsilon_L=0.45-0.6\times0.05=0.42\ {\rm eV}.$$

The return barrier is $1.23^2/4.8=0.315$ eV in the on phase and $0.78^2/4.8=0.127$ eV in the off phase. The resulting rates are

$$a_H=9.79\times10^4,\quad b_H=1.02\times10^4,\quad b_L=2.48\times10^6\ {\rm s^{-1}},$$

with $a_L$ about $10^{-7}$ s$^{-1}$ and $c=10^{13}e^{-0.90/0.0343}=40.1$ s$^{-1}$. So $\lambda_H=1.081\times10^5$ s$^{-1}$, and $\lambda_L/\lambda_H=23.0$. The condition for weakening is met with a wide margin. The ratio $c/\lambda_H=3.7\times10^{-4}$ bounds the relative error of the closed formula.

With $p_H=0.906$, the low-frequency limit is $k(0)=40.1\times0.5\times0.906=18.2$ s$^{-1}$. At high frequency the mean occupancy of $2'$ is $a_H/(\lambda_H+\lambda_L)=0.038$, which gives $k(\infty)=1.52$ s$^{-1}$. Their ratio is

$$R=0.5+0.5\times22.97=11.98 ,$$

so the trap is captured about twelve times more slowly at high frequency. Neither $k_0$ nor $c$ affects this ratio: $k_0$ multiplies both $\lambda_H$ and $\lambda_L$, and $c$ multiplies both limits of $k$.

For comparison, under constant bias the mean capture time $t_1$ from state 1 is the mean wait $1/a_H$ plus the mean time $t_{2'}$ from state $2'$. From $2'$ the trap waits $1/(b_H+c)$ on average and returns to state 1 with probability $b_H/(b_H+c)$. Eliminating $t_{2'}$ gives

$$t_1\,\frac{c}{b_H+c}=\frac1{a_H}+\frac1{b_H+c}\quad\Rightarrow\quad t_1=\frac{a_H+b_H+c}{a_Hc}=27.5\ {\rm ms}.$$

With the gate switching, the mean capture time is 56 ms at 1 kHz, 67 ms at 10 kHz, 211 ms at 100 kHz, 622 ms at 1 MHz and 659 ms at 10 MHz. The factor of two between constant bias and 1 kHz reflects the duty factor; the further rise is the frequency effect. At 100 Hz the mean time is 52.7 ms, slightly below $1/k=55.1$ ms. The count starts with an on phase, and a period of 10 ms is no longer short beside the capture time. The rate $k$ describes the decay from cycle to cycle and says less about a capture that takes only a few cycles.

The rate is half-way between its limits at 31.6 kHz. There the on phase lasts 15.8 μs, somewhat longer than the relaxation time $1/\lambda_H=9.25$ μs. The return takes only $1/\lambda_L=0.40$ μs and is complete in every cycle. This is why the transition begins when the on phase becomes too short to fill the intermediate state. At 1 MHz, where the off phase of 0.5 μs is comparable with the return time, $k$ is still 6 % above its final value.

Several simplifications can be sized one at a time, with the others kept. The first concerns the holes. By Gauss's law 8 MV/cm corresponds to $1.72\times10^{13}$ charges per cm$^2$. Spread over a layer assumed to be 1.5 nm thick, they give $h\approx4.2$ for a rough hole mass of 0.8 electron masses, in line with the value used. Such holes are degenerate: the Fermi level lies 0.094 eV inside the valence band. A hole with energy $E$ beyond the band edge reduces the reaction energy to $\varepsilon-E$. Averaging the rates over the band, with Fermi occupation for capture and empty hole states for return, raises $\lambda_H$ to $4.2\times10^5$ s$^{-1}$ and $\lambda_L$ to $1.11\times10^7$ s$^{-1}$. The ratio becomes $R=13.6$. As both rates rise about fourfold, the transition moves up in frequency by about the same factor.

This estimate treats the holes as a bulk gas. In fact the field confines them at the interface, in a layer that is thicker than 1.5 nm; half the density, $h_H=2$, would by itself give $R=21.5$. At 8 MV/cm the lowest hole level lies roughly 0.4 eV beyond the surface band edge. This shift matters more than any other correction given here. Even a level only 0.3 eV beyond the edge lowers the capture barrier in the on phase from 0.285 to 0.158 eV and raises $a_H$ about fortyfold, to $4\times10^6$ s$^{-1}$. That exceeds $b_L$, so with the trap parameters unchanged $R$ would be about 0.8 and the weakening would be gone. The weaker confinement in the off phase, a level about 0.07 eV beyond the edge, slows the return and lowers $R$ further, to about 0.65. If $\varepsilon_0$ is raised by the same 0.3 eV, the on-phase rates return to their former values while the off-phase return becomes faster, and the weakening returns, much larger than before: $R$ is about 115, or about 73 with the off-phase level included. The example thus shows the mechanism for holes at the band edge; in a real transistor the trap energy must be compared with the confined hole level. The remaining corrections again leave confinement out.

The parabola model treats the atoms as classical. If they move in one harmonic mode with a rough quantum of 0.05 eV, they can tunnel through the upper part of the barrier. This multiplies $a_H$ and $b_H$ by 1.51 and $b_L$ by 1.36, and $R$ falls to 10.8. Capture and return in the same phase gain equally, because their equilibrium ratio must not change; the off-phase return gains less than the two on-phase rates. The hole must also tunnel from the channel to the trap, which the constant $k_0$ hides. For a rough barrier of 4.5 eV and a tunnelling mass of 0.4 electron masses, the field makes this 1.23 times easier in the on phase, which lowers $R$ to 9.8. A structural step that stops in the off phase has a larger influence than these tunnelling corrections. The high-frequency rate loses the half of its conversion that took place with the gate off, and $R$ doubles to 24. The dependence works both ways. For this trap $R=24\,c_H/(c_H+c_L)$, so a structural barrier lower in the off phase by 0.05 eV ($c_L=4c_H$) gives $R=4.8$, and one lower by 0.12 eV ($c_L=30c_H$) removes the weakening. Gate edges of 10 ns lower $k$ at 1 MHz by only 0.4 % if the hole density ramps linearly with the field, and by 0.7 % if it ramps exponentially.

Emission was left out so far. It can be included by placing state 2 at 0.3 eV below $2'$ and adding a neutral metastable state $1'$ at 0.9 eV above state 1, separated from it by a barrier of 0.5 eV as seen from $1'$. In the off phase state 2 then loses charge at $6.4\times10^{-3}$ s$^{-1}$ through $2'$ and $4.5\times10^{-3}$ s$^{-1}$ through $1'$. After 0.1 s of stress the occupancy of state 2 is 0.83 at 1 kHz and 0.15 at 1 MHz, and emission changes neither visibly. After 100 s the occupancies are 0.9995 and 0.995. With charge exchanged with the valence band alone, a high frequency thus delays capture but does not prevent it. This leaves out conduction electrons. At an equilibrium surface with $h_L=10^{-8}$ their density is about $10^{-6}$ of the conduction-band density of states. With the same prefactor $k_0$, capturing them takes state 2 to $1'$ at about 1.1 s$^{-1}$ in the off phase, a rate comparable with $k$ at 1 MHz. The occupancies after 0.1 s then change little (0.82 and 0.15), but those after 100 s fall to 0.97 and 0.82. If emission had an effective rate $w$ comparable with $k$, the balance $k(1-P)=wP$ would give a final occupancy $P=k/(k+w)$, and this too would fall with frequency, unless $w$ fell at least as strongly as $k$.

Set beside a real device, the example describes accelerated stress, not normal operation. The temperature of 398 K is well above room temperature, and the field is high, at about two thirds of a rough breakdown field of 12 MV/cm. The trap energies are plausible model values and not measurements of a particular defect. Confinement of the holes would remove the weakening at the chosen trap parameters, so the twelvefold figure illustrates the mechanism and is not a prediction for a device at this field. The other single corrections place $R$ between about 10 and 24, provided the structural step is no faster in the off phase than in the on phase. The assumption with the largest effect among them is that this step ignores the gate, and a step faster in the off phase would bring $R$ well below 10. This range does not include the uncertainty of the trap parameters, which matters more: with $\varepsilon_0=0.40$ or 0.50 eV instead of 0.45 eV, $R$ would be 4.3 or 29, and with a depth of 0.5 or 0.7 nm instead of 0.6 nm it would be 21 or 4.5. Real oxides also contain many traps with different depths, energies and barriers. Their half-way frequencies and reduction factors differ, so neither the shape nor the size of the summed response can be read from one trap. Traps with $c\ll\lambda_L<\lambda_H$ whose structural step ignores the gate, or traps with a very fast second step, would not share the weakening at all, and the twelvefold reduction must not be read as the reduction of a whole transistor's threshold shift. The numerical output lists the rates and the separate corrections.

## Table of computed values

```
temperature 398 K, kT 0.03430 eV, duty 0.5
fields on, off: 8.0, 0.5 MV/cm; depth 0.6 nm
E_R 1.2 eV, eps0 0.45 eV, prefactor 1.0e+08 1/s
hole density/N_v on, off: 4.0, 1e-08
attempt 1e+13 1/s, barrier 2'->2 0.9 eV
eps on, off: -0.030, 0.420 eV
return barrier on, off: 0.3152, 0.1267 eV
a_on 9.7904e+04, b_on 1.0206e+04 1/s
a_off 1.19e-07, b_off 2.4831e+06 1/s
lam_on 1.0811e+05, lam_off 2.4831e+06 1/s
lam_off/lam_on 22.968; c 40.134 1/s
c/lam_on 3.71e-04; p_on 0.9056
constant-bias mean capture time 27.52 ms
k low-f limit 18.1728, high-f limit 1.5164 1/s
reduction factor R 11.984; half-way frequency 31.62 kHz
f (Hz) | k closed (1/s) | k exact (1/s) | mean time (ms)
1e+02 | 18.1406 | 18.1400 | 52.71
1e+03 | 17.8512 | 17.8505 | 55.78
1e+04 | 14.9717 | 14.9707 | 66.78
1e+05 | 4.7456 | 4.7454 | 210.73
1e+06 | 1.6068 | 1.6068 | 622.36
1e+07 | 1.5173 | 1.5173 | 659.07
sheet charge 1.72e+13 1/cm2, N_v 2.74e+19 1/cm3
hole density/N_v for a 1.5 nm layer: 4.19
Fermi level inside valence band 0.0936 eV
band-integrated lam_on 4.228e+05, lam_off 1.107e+07 1/s
R with degeneracy and band spread 13.586
nuclear tunnelling (0.05 eV mode) factors a_on, b_on, b_off: 1.514, 1.514, 1.358
R with nuclear tunnelling 10.800
electronic tunnelling gain on/off 1.234; R 9.806
R if 2'->2 stops in the off phase 23.968
k at 1 MHz, sharp and 10 ns edges: 1.6068, 1.6006 1/s
four-state inputs: 2 below 2' 0.3, 1' above 1 0.9, barrier 1'->1 0.5 eV
off-phase loss from 2: to 2' 6.38e-03, to 1' 4.55e-03 1/s
occupancy of 2 after 0.1 s at 1e+03 Hz: simple 0.8322, four-state 0.8320
occupancy of 2 after 0.1 s at 1e+06 Hz: simple 0.1484, four-state 0.1484
four-state occupancy after 100 s at 1 kHz, 1 MHz: 0.9995, 0.9952
on field / rough breakdown field (12 MV/cm): 0.67
```
